# Mean Inner Potential, Forward Electron Scattering Factors and Langevin Diamagnetism in Silicon

A fast electron that enters a crystal gains kinetic energy equal to the average depth of the electrostatic potential, and a calculation confined to the periodic bulk cannot say how much. In atomic units, with \(\rho\) the charge density in units of \(+e\), Poisson's equation \(\nabla^2 V=-4\pi\rho\) gives \(G^2V_{\mathbf G}=4\pi\rho_{\mathbf G}\) at each reciprocal lattice vector \(\mathbf G\). At \(\mathbf G=0\) a neutral cell reduces this to \(0=0\), and the average \(V_0\) is left free. Setting it to zero removes a measurable effect. A nonrelativistic electron of energy \(E=k^2/2\) has wave number \(\sqrt{2(E+V_0)}\approx k+V_0/k\) inside, to first order in \(V_0/E\), so a slab of thickness \(t\) shifts its phase by \(V_0t/k\). A second trap lies in the formula \(eV_0=-mc^2\chi\), which ties \(V_0\) to a magnetic susceptibility. The measured susceptibility of silicon, roughly \(-3\times10^{-6}\), gives 1.5 eV in this formula, while the measured \(eV_0\) is roughly 12 eV. The derivation below finds which moment of the electron density fixes \(V_0\) in a model crystal, and which part of \(\chi\) shares that moment; the size of the remaining part of \(\chi\) in silicon is not computed.

The model is the independent-atom crystal: a finite crystal whose charge density is a sum of neutral, spherical atomic densities centred on the sites, with the potential set to zero in the vacuum far outside. An atom has nuclear charge \(Z\) and electron number density \(n(r)\), so \(\rho=Z\delta(\mathbf r)-n(r)\) and \(\int n\,d^3r=Z\). The electron's potential energy is \(-V\), so a positive \(V_0\) attracts it. Exchange and correlation between the incident electron and the crystal electrons are left out, and \(V_0\) is purely electrostatic.

A spherical shell of radius \(s\) holding \(dN=4\pi s^2n(s)\,ds\) electrons contributes \(-dN/r\) to the potential at \(r>s\) and \(-dN/s\) at \(r<s\). Writing the nuclear term as \(Z/r=\int_0^\infty dN/r\), by neutrality, the shells inside \(r\) cancel against their share of the nucleus, which leaves
\[
\varphi(r)=\int_r^\infty 4\pi s^2 n(s)\left(\frac1r-\frac1s\right)ds .\tag{1}
\]
The integrand is non-negative, so \(\varphi\ge0\), and \(\varphi\) is bounded by the number of electrons outside \(r\) divided by \(r\). It decays exponentially when \(n\) does, as for a bound atom. The crystal potential \(V(\mathbf r)=\sum_{\mathbf T}\sum_j\varphi_j(\mathbf r-\mathbf T-\boldsymbol\tau_j)\), over lattice vectors \(\mathbf T\) and sites \(\boldsymbol\tau_j\) in the cell, therefore converges absolutely, vanishes outside the crystal, and deeper than a few atomic radii does not depend on where the crystal ends. Absolute convergence allows sum and integral to be exchanged, and the translated cells tile all space, so for a cell of volume \(\Omega\)
\[
V_0=\frac1\Omega\int_{\rm cell}V\,d^3r=\frac1\Omega\sum_j\sum_{\mathbf T}\int_{{\rm cell}-\mathbf T}\varphi_j(\mathbf r-\boldsymbol\tau_j)\,d^3r=\frac1\Omega\sum_j\int\varphi_j\,d^3r .\tag{2}
\]

The volume integral of \(\varphi\) is a scattering factor. The first Born amplitude for a potential energy \(U\) is \(-(m/2\pi\hbar^2)\int U e^{-i\mathbf q\cdot\mathbf r}d^3r\), with \(\mathbf q\) the change of wave vector, and \(U=-e\varphi\) gives in atomic units
\[
f_e(q)=\frac1{2\pi}\int\varphi(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .\tag{3}
\]
Here \(m\) is the rest mass; an amplitude defined with the relativistic mass \(\gamma m\) equals \(\gamma f_e\), and \(\gamma\) must be divided out before use below. At \(q=0\), (3) reads \(\int\varphi\,d^3r=2\pi f_e(0)\). With the constants restored, \(\int\varphi\,d^3r=(2\pi\hbar^2/me)f_e(0)\) and \(2\pi\hbar^2=h^2/2\pi\), so (2) becomes
\[
V_0=\frac{2\pi}{\Omega}\sum_j f_j(0),\qquad eV_0=\frac{h^2}{2\pi m}\,\frac{\sum_j f_j(0)}{\Omega}.\tag{4}
\]
Equation (4) uses (3) as the definition of a Fourier transform, so it holds whether or not the Born approximation describes the actual scattering well.

The forward value follows from the density. Transforming Poisson's equation replaces \(\nabla^2\) by \(-q^2\), so the transform of \(\varphi\) is \(4\pi[Z-F_x(q)]/q^2\), where \(F_x\) is the transform of \(n\), the X-ray factor. Division by \(2\pi\) gives the Mott–Bethe formula
\[
f_e(q)=\frac{2\,[Z-F_x(q)]}{q^2},\qquad F_x(q)=\int 4\pi r^2 n(r)\,\frac{\sin qr}{qr}\,dr ,\tag{5}
\]
in which \(\sin qr/qr\) is the angular average of the plane wave. With \(\sin x/x=1-x^2/6+x^4/120-\dots\) and the moments \(M_p=\int n\,r^p\,d^3r\), one has \(F_x=Z-q^2M_2/6+q^4M_4/120-\dots\). The constant cancels against \(Z\), and
\[
f_e(q)=\frac{M_2}{3}-\frac{q^2M_4}{60}+\dots,\qquad f_e(0)=\frac{M_2}{3}.\tag{6}
\]
For an ion of net charge \(Z-N\) the cancellation fails, \(f_e\) diverges as \(2(Z-N)/q^2\), and (4) has no meaning term by term. The same result comes from (1) without a limit. Exchanging the order of integration over the region \(0<r<s\),
\[
\int\varphi\,d^3r=\int_0^\infty dN(s)\;4\pi\int_0^s\left(r-\frac{r^2}{s}\right)dr=\int_0^\infty dN(s)\;4\pi s^2\left(\frac12-\frac13\right)=\frac{2\pi}{3}M_2 ,
\]
and therefore
\[
V_0=\frac{2\pi}{3\Omega}\sum_j M_{2,j}.\tag{7}
\]
In SI units \(f_e(0)=M_2/3a_0\), with \(a_0\) the Bohr radius. The right side of (7) carries the factor \(e/4\pi\varepsilon_0\), and \(e^2/4\pi\varepsilon_0=E_ha_0\), where \(E_h\) is the hartree. The nucleus enters (7) through neutrality alone, and each electron counts with the square of its distance from the nucleus.

Since the bulk equation left \(V_0\) free, (7) must hold information from outside the bulk. A slab geometry shows what it is, and it also covers building units that are not spherical. Take layers normal to \(z\), spaced by \(d\), each with \(\sigma\) identical units per area, so that \(\sigma/d=1/\Omega_a\) with \(\Omega_a\) the volume per unit. Averaging Poisson's equation over \(x\) and \(y\) removes the in-plane derivatives of a laterally periodic potential. For one layer at \(z=0\), let \(Q(z)\) be the charge of one unit that lies to the left of \(z\). With \(\Phi(z)\) the potential of that layer averaged over \(x\) and \(y\), the averaged equation is \(\Phi''=-4\pi\sigma Q'\), and one integration from the field-free vacuum on the left gives
\[
\Phi'(z)=-4\pi\sigma\,Q(z),\qquad Q'(z)=\int\rho\,dx\,dy .\tag{8}
\]
Neutrality makes \(Q\) vanish on both sides, and it is taken to do so exponentially. With \(\Phi(-\infty)=0\), integration by parts gives \(\Phi(+\infty)=-4\pi\sigma\int Q\,dz=4\pi\sigma\int zQ'\,dz\), which is \(4\pi\sigma\) times the dipole moment of the unit along \(z\). For dipole-free units \(\Phi\) vanishes on both sides, and two more integrations by parts have no boundary terms:
\[
\int\Phi\,dz=-\int z\,\Phi'\,dz=4\pi\sigma\int zQ\,dz=-2\pi\sigma\int z^2Q'\,dz=-2\pi\sigma\int\rho\,z^2\,d^3r .
\]
In the interior of the stack, the average of \(\sum_l\Phi(z-ld)\) over one period is \(d^{-1}\int\Phi\,dz\), by the unfolding used in (2). With the nucleus at the origin of the unit,
\[
V_0=-\frac{2\pi}{\Omega_a}\int\rho\,z^2\,d^3r=\frac{2\pi}{\Omega_a}\int n\,z^2\,d^3r .\tag{9}
\]
For a spherical unit \(x^2\), \(y^2\) and \(z^2\) have equal averages that sum to \(r^2\), so \(\int nz^2=M_2/3\) and (7) returns for any set of lattice planes. For an anisotropic unit the value depends on the surface normal.

Equation (9) settles the effect of thermal motion within the model. If atoms vibrate rigidly, the time-averaged charge of a unit is \(\rho\) convolved with a normalized distribution of zero mean and variance \(u^2\) along \(z\). Writing \(z=z'+\eta\), with \(\eta\) the displacement, the cross term averages to zero and the second moment becomes \(\int\rho z^2+u^2\int\rho\). The added term vanishes for a neutral unit, so rigid vibration leaves \(V_0\) unchanged at fixed \(\Omega\). If the electrons are smeared and the nucleus is held fixed, the added term is \(-Zu^2\) and \(V_0\) rises by \(2\pi Zu^2/\Omega_a\). A Debye–Waller factor applied to \(F_x\) alone in (5) produces this spurious shift, while one applied to the whole of \(Z-F_x\) equals unity at \(q=0\).

Equation (9) also shows that the bulk density does not determine \(V_0\). Add to the electron density of each atom the neutral, dipole-free term \(w[g(\mathbf r-\mathbf R)+g(\mathbf r+\mathbf R)-2g(\mathbf r)]\), where \(g\) is a normalized even function with variance \(s^2\) along \(z\), \(w\) is a number of electrons and \(\mathbf R\) a lattice vector. Along a chain of atoms \(l=1,\dots,L\) separated by \(\mathbf R\), with \(g_l\) centred on site \(l\), the sum telescopes:
\[
\sum_{l=1}^{L}(g_{l+1}+g_{l-1}-2g_l)=(g_{L+1}-g_L)+(g_0-g_1).
\]
The interior density is unchanged, and at each end \(w\) electrons have moved outward by \(\mathbf R\). The added second moment is \(w[2(s^2+R_z^2)-2s^2]=2wR_z^2\), so (9) gives
\[
\Delta V_0=\frac{4\pi wR_z^2}{\Omega_a}.\tag{10}
\]
This is the potential step of a dipole layer: \(R_z/\Omega_a\) chains end per unit area, each with moment \(wR_z\), and a layer steps the potential by \(4\pi\) times its moment per area. Thus \(V_0\) measured from the vacuum includes the surface dipole, and (7) is the value for one particular surface, the one on which the outermost atoms keep their free spherical tails.

The moment \(M_2\) appears again in magnetism. For electrons of charge \(-1\) in a uniform field \(B\hat{\mathbf z}\), measured in the unit \(\hbar/ea_0^2\), the kinetic energy is \(\tfrac12(\mathbf p+\mathbf A)^2\). Choose \(\mathbf A=\tfrac12\mathbf B\times\mathbf r=\tfrac B2(-y,x,0)\), with origin at the nucleus. Since \(\nabla\cdot\mathbf A=0\), \(\mathbf p\cdot\mathbf A=\mathbf A\cdot\mathbf p=\tfrac B2(xp_y-yp_x)\), and \(A^2=\tfrac{B^2}{4}(x^2+y^2)\). Summed over electrons,
\[
H=H_0+\frac B2L_z+\frac{B^2}{8}\sum_i(x_i^2+y_i^2).\tag{11}
\]
Spin–orbit coupling is neglected and the ground state \(|0\rangle\) is taken to be a nondegenerate singlet. The spin Zeeman operator then annihilates it, and it can be chosen real, so that \(\langle L_z\rangle=0\) because \(L_z\) is imaginary and Hermitian. To order \(B^2\), the last term of (11) enters in first order and the \(L_z\) term in second order:
\[
E(B)=E_0+\frac{B^2}{8}\Big\langle\sum_i(x_i^2+y_i^2)\Big\rangle-\frac{B^2}{4}\sum_{n\ne0}\frac{|\langle n|L_z|0\rangle|^2}{E_n-E_0}.
\]
Differentiating twice,
\[
\frac{d^2E}{dB^2}=\frac14\Big\langle\sum_i(x_i^2+y_i^2)\Big\rangle-\frac12\sum_{n\ne0}\frac{|\langle n|L_z|0\rangle|^2}{E_n-E_0}.\tag{12}
\]
The first term is the Langevin term and the second, which is never positive, is the Van Vleck term. For a closed-shell atom the state has zero total orbital angular momentum about the nucleus, \(L_z|0\rangle=0\), and the second term vanishes. Sphericity gives \(\langle\sum(x^2+y^2)\rangle=\tfrac23M_2\), so \(d^2E/dB^2=M_2/6\). The same holds in the restricted Hartree–Fock approximation: \(L_z\) mixes the occupied orbitals of a filled shell among themselves, so the determinant has no first-order change and the energy at order \(B^2\) is the expectation value of the last term of (11).

The magnetization of a cell is \(-\Omega^{-1}dE/dB\), and the dimensionless SI volume susceptibility is \(\chi=-(\mu_0/\Omega)\,d^2E/dB^2\), up to a relative correction of order \(\chi\) from the difference between \(B\) and \(\mu_0H\). In atomic units \(4\pi\varepsilon_0=1\) and \(c=1/\alpha\), with \(\alpha\) the fine-structure constant, so \(\mu_0=1/\varepsilon_0c^2=4\pi\alpha^2\). Adding the Langevin terms of the atoms, each about its own nucleus,
\[
\chi_L=-\frac{4\pi\alpha^2}{\Omega}\sum_j\frac{M_{2,j}}{6}=-\alpha^2\,\frac{2\pi}{3\Omega}\sum_jM_{2,j}.\tag{13}
\]
The last factor is (7), and \(mc^2=E_h/\alpha^2\), so
\[
V_0=\frac{2\pi}{\Omega}\sum_jf_j(0)=-\frac{\chi_L}{\alpha^2},\qquad eV_0=-mc^2\chi_L .\tag{14}
\]
In SI units (7) is \(eV_0=e^2\sum M_2/6\varepsilon_0\Omega\) and (13) is \(\chi_L=-\mu_0e^2\sum M_2/6m\Omega\), whose ratio is \(-m/\varepsilon_0\mu_0=-mc^2\).

For one closed-shell atom (14) reads \(e\int\varphi\,d^3r=-mc^2\chi_a\), where \(\chi_a=-\mu_0\,d^2E/dB^2\) is a volume. Magnesium at the restricted Hartree–Fock level in the cc-pVDZ basis has \(M_2=8.272\) Å\(^2\). Its potential, from analytic Coulomb integrals over the basis functions and Gauss–Legendre quadrature in \(r\), gives \(e\int\varphi\,d^3r=249.47\) eV Å\(^3\), which is \((2\pi/3)\times8.272\times27.2114\times0.529177\) with \(E_h=27.2114\) eV and \(a_0=0.529177\) Å. Solving the self-consistent equations with (11) at two weak fields and extrapolating \(2[E(B)-E(0)]/B^2\) to zero field gives \(\chi_a=-4.8820\times10^{-4}\) Å\(^3\), and multiplication by \(-mc^2=-510999\) eV gives 249.47 eV Å\(^3\).

The two sides of (14) do not rest on equally firm ground in a solid. Poisson's equation is linear, so a superposed density fixes the potential however much the atoms overlap. The susceptibility depends on the wave function through the second term of (12), and dropping that term needs rotational symmetry about each nucleus, which overlapping or bonded atoms lack. The Langevin term is not even separately defined until an origin is chosen. Moving the origin to \(d\hat{\mathbf x}\) changes \(\mathbf A\) by the constant \(-\tfrac12Bd\,\hat{\mathbf y}\), and
\[
\left(p_y+A_y-\tfrac12Bd\right)e^{iBdy/2}\psi=e^{iBdy/2}\,(p_y+A_y)\,\psi ,
\]
so the spectrum is unchanged. The Langevin term, however, becomes \(\tfrac14\langle\sum[(x_i-d)^2+y_i^2]\rangle\), which for \(N\) electrons centred on the old origin is larger by \(Nd^2/4\). The Van Vleck term must change by the opposite amount. In the electrostatic moment (9) the same shift is cancelled by the nucleus, which then contributes \(Zd^2\) to \(\int\rho z^2\) against \(-Zd^2\) from the electrons.

A solvable model shows the size that the second term can reach. Take one electron in the plane with potential \(\tfrac12(\omega_x^2x^2+\omega_y^2y^2)\). For a one-dimensional oscillator \(x|0\rangle=(2\omega)^{-1/2}|1\rangle\) and \(p|0\rangle=i(\omega/2)^{1/2}|1\rangle\), so \(\langle x^2\rangle=1/2\omega\) and the Langevin term is \(\tfrac14(1/2\omega_x+1/2\omega_y)=(\omega_x+\omega_y)/8\omega_x\omega_y\). The angular momentum reaches a single state, at excitation energy \(\omega_x+\omega_y\):
\[
L_z|00\rangle=\frac i2\left(\sqrt{\frac{\omega_y}{\omega_x}}-\sqrt{\frac{\omega_x}{\omega_y}}\right)|11\rangle=\frac{i(\omega_y-\omega_x)}{2\sqrt{\omega_x\omega_y}}\,|11\rangle .
\]
The Van Vleck term has magnitude \((\omega_y-\omega_x)^2/[8\omega_x\omega_y(\omega_x+\omega_y)]\), and dividing by the Langevin term,
\[
\frac{\chi}{\chi_L}=1-\frac{(\omega_y-\omega_x)^2}{(\omega_x+\omega_y)^2}=\frac{4\omega_x\omega_y}{(\omega_x+\omega_y)^2}.\tag{15}
\]
The ratio is 1 for the isotropic well, \(16/25=0.64\) for \(\omega_y/\omega_x=4\), and tends to zero as the well becomes a line. Shifting the origin replaces \(L_z\) by \(L_z-dp_y\). The new piece reaches \(|01\rangle\) at energy \(\omega_y\), does not interfere with \(|11\rangle\), and adds \(\tfrac12d^2(\omega_y/2)/\omega_y=d^2/4\) to the Van Vleck magnitude, equal to the growth of the Langevin term. For \(d^2=\langle x^2\rangle\) and \(\langle y^2\rangle=\langle x^2\rangle/4\), the Langevin term grows by the factor \((2+\tfrac14)/(1+\tfrac14)=1.8\) while the total stays fixed.

Silicon has the diamond structure, with eight atoms in a cubic cell of side \(a=5.43102\) Å, the tabulated constant, so \(\Omega=160.193\) Å\(^3\) and \(\Omega_a=20.0242\) Å\(^3\). The free atom has the open-shell configuration \(3s^23p^2\) and a degenerate triplet ground term, so (12) does not describe its full response, and \(\chi_L\) is simply the quantity defined by (13). The density is taken from a nonrelativistic unrestricted Hartree–Fock calculation of the triplet in the aug-cc-pVQZ basis. This determinant fills two of the three majority-spin \(3p\) orbitals and is not spherical: its principal second moments are 2.32, 3.34 and 3.34 Å\(^2\), and by (9) aligned atoms of this shape would give a \(V_0\) proportional to whichever moment lies along the surface normal. The model uses the spherical average, which leaves \(M_2\) unchanged because \(r^2\) is invariant under rotation. Analytic integration over the basis gives \(M_2=9.005\) Å\(^2\), or 32.16 \(a_0^2\). Then
\[
f_e(0)=\frac{9.0052}{3\times0.529177}=5.6725\ \text{Å},\qquad\sum_jf_j(0)=8\times5.6725=45.380\ \text{Å},
\]
where \(f_e(0)\) is 10.72 \(a_0\), and with \(h^2/2\pi m=47.8776\) eV Å\(^2\),
\[
eV_0=\frac{47.8776\times45.380}{160.193}=13.563\ \text{eV},\qquad\chi_L=-\frac{13.563}{510999}=-2.654\times10^{-5}.
\]
The energy is 0.498 hartree. The smaller aug-cc-pVTZ basis gives \(M_2=9.030\) Å\(^2\) and 13.60 eV. A spin-polarized PBE calculation in aug-cc-pVQZ, kept spherical by placing 2/3 of an electron in each majority-spin \(3p\) orbital, gives 8.959 Å\(^2\), 13.49 eV and \(\chi_L=-2.64\times10^{-5}\). These three values indicate the sensitivity to basis and method and are not an error bound. They support quoting the model as 13.5 to 13.6 eV and \(\chi_L\) as \(-2.6\times10^{-5}\) to \(-2.7\times10^{-5}\).

The ten core electrons, the five lowest orbitals of each spin, carry \(M_2=0.825\) Å\(^2\), or 1.24 eV by (7). The four valence electrons carry 8.18 Å\(^2\), or 12.32 eV, a share of 0.91. The mean inner potential of this model is thus set mostly by the electrons that form the bonds in the real crystal. The forward value also cannot be read from \(f_e\) at moderate \(q\). For the aug-cc-pVTZ density, with \(F_x\) from radial Gauss–Legendre quadrature, (5) gives 5.47, 4.16 and 2.25 Å at \(q=0.47\), 1.42 and 2.83 Å\(^{-1}\), against 5.69 Å at \(q=0\).

The slab picture can be evaluated directly for the (001) orientation, where \(d=a/4=1.3578\) Å and \(\sigma=2/a^2\), so that \(\sigma/d=8/a^3\). A shell of radius \(r\) has the fraction \((z+r)/2r\) of its charge to the left of \(z\) for \(|z|<r\), because equal slices of a sphere have equal areas, and this gives \(Q(z)\) from the radial density. Integrating (8) by the midpoint rule from the vacuum through 25 layers and averaging over the central period gives 13.563 eV. Gaussian smearing of the electrons alone with \(u=0.10\) Å raises this by 0.633 eV, which is \(2\pi\times14\times0.10^2\times27.2114\times0.529177/20.0242\), and smearing whole atoms leaves it unchanged. The repartition with \(w=0.01\), a Gaussian \(g\) of width 0.50 Å and \(\mathbf R=a(0,\tfrac12,\tfrac12)\), so that \(R_z=2.7155\) Å, raises it by 0.666 eV, which is (10) evaluated as \(4\pi\times0.01\times2.7155^2\times27.2114\times0.529177/20.0242\). Moving a hundredth of an electron per chain end across two layer spacings shifts \(eV_0\) by several times the spread between the atomic calculations.

The model value is about 1.1 times the rough measured 12 eV. A contraction of the valence density on bonding and a real surface dipole unlike that of free atomic tails would both move \(V_0\), but their shares are not computed here and the attribution is a conjecture. The magnetic comparison fails on a different scale: \(\chi_L\) is about 9 times the rough measured \(-3\times10^{-6}\), which is why inserting the latter in (14) gives \(510999\times3\times10^{-6}=1.5\) eV. The core part of \(\chi_L\) alone, \(-1.242/510999=-2.4\times10^{-6}\), is already close in size to the measured total. If the cores keep their atomic response in the crystal, the valence Langevin term is then largely cancelled by a paramagnetic term of the kind that (15) displays. That reading of silicon is also a conjecture, since (15) is derived for one oscillator and not for a covalent band structure.
